# Particle-in-Cell Simulation of a Plasma Sheath: Time Step and Mesh Heating: test program

```python
"""Particle-in-cell sheath, leapfrog stability and mesh heating.

Results under test:
  cold mesh modes: omega_k = omega_p*cos(k*dx/2), stable if omega_k*dt < 2;
  warm plasma: aliasing growth falls steeply with Debye length / dx;
  floating sheath: PIC agrees with a stationary kinetic Poisson solution.
Scaled units: electron mass = 1, plasma frequency omega_p = 1. In the sheath
and heating runs temperature = Debye length = 1; in mode tests dx = 1.
theta = k*dx, phi = e*potential/T, n = density over edge density.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, wofz


def periodic_field(x, weight, cells, dx):
    """Net charge, face fields and interpolated field for mobile electrons."""
    scaled = x / dx
    cell = scaled.astype(np.int64)
    frac = scaled - cell
    count = np.bincount(cell, weight * (1 - frac), cells + 2)
    count += np.bincount(cell + 1, weight * frac, cells + 2)
    count[:2] += count[cells:]
    charge = 1 - count[:cells] / dx
    face = np.cumsum(charge) * dx
    face -= face.mean()
    node = np.empty(cells + 2)
    node[1:cells] = 0.5 * (face[1:] + face[:-1])
    node[0] = 0.5 * (face[0] + face[-1])
    node[cells:] = node[:2]
    left = node[cell]
    return charge, face, left + frac * (node[cell + 1] - left)


def run_periodic(x, v, weight, cells, dx, dt, steps):
    """Leapfrog run; also record the longest Fourier mode of the charge."""
    x, v = x.copy(), v.copy()
    length = cells * dx
    phase = np.exp(-2j * np.pi * np.arange(cells) / cells)
    history = np.empty(steps, complex)
    x -= length * np.floor(x / length)
    for step in range(steps):
        charge, face, field = periodic_field(x, weight, cells, dx)
        history[step] = charge @ phase
        v -= dt * field
        x += dt * v
        x -= length * np.floor(x / length)
    face = periodic_field(x, weight, cells, dx)[1]
    return history, v, face


def cold_mode(cells, dt, steps):
    """Small displacement of an evenly spaced cold electron lattice."""
    per_cell = 16
    start = (np.arange(cells * per_cell) + 0.5) / per_cell
    x = start + 1e-7 * np.sin(2 * np.pi * start / cells)
    return run_periodic(x, np.zeros_like(x), 1 / per_cell,
                        cells, 1.0, dt, steps)[0]


def dielectric(omega, theta, debye):
    """Warm mesh dielectric function, including spatial aliases."""
    k = theta + 2 * np.pi * np.arange(-20, 21)
    shape_squared = (np.sin(k / 2) / (k / 2))**4
    zeta = omega / (np.sqrt(2) * np.abs(k) * debye)
    response = 1 + zeta * 1j * np.sqrt(np.pi) * wofz(zeta)
    factor = np.sin(theta) / (4 * np.sin(theta / 2)**2 * debye**2)
    return 1 + factor * np.sum(shape_squared * response / k)


def find_root(theta, debye, guess):
    omega = complex(guess)
    for _ in range(40):
        h = 1e-6
        value = dielectric(omega, theta, debye)
        slope = (dielectric(omega + h, theta, debye)
                 - dielectric(omega - h, theta, debye)) / (2 * h)
        change = value / slope
        omega -= change
        if abs(change) < 1e-13:
            break
    assert abs(dielectric(omega, theta, debye)) < 1e-8
    return omega


def largest_growth(debye):
    guess, best = 1.0, -np.inf
    for theta in np.linspace(0.05, min(2.6, 0.6 / debye), 80):
        guess = find_root(theta, debye, guess)
        best = max(best, guess.imag)
    return best


def heating_run(dx, dt, duration):
    """Same physical plasma for every dx: 20 particles per Debye length."""
    length, number = 160.0, 3200
    rng = np.random.default_rng(71)
    x = (np.arange(number) + 0.5) * length / number
    v = rng.standard_normal(number)
    v -= v.mean()
    v /= v.std()
    weight = length / number
    _, v, face = run_periodic(x, v, weight, round(length / dx), dx, dt,
                              round(duration / dt))
    total = 0.5 * weight * np.sum(v**2) + 0.5 * dx * np.sum(face**2)
    return total / (0.5 * length) - 1, np.var(v)


def kinetic_sheath(ion_mass, speed, length):
    """Shoot the stationary kinetic Poisson equation from zero edge field."""
    def solution(log_deficit):
        deficit = np.exp(log_deficit)
        amplitude = 1.0
        for _ in range(40):
            wall = np.log(np.sqrt(2 * np.pi) * speed / amplitude)
            amplitude = 2 * (1 - deficit) / (1 + erf(np.sqrt(-wall)))
        wall = np.log(np.sqrt(2 * np.pi) * speed / amplitude)

        def derivative(_, y):
            phi = min(y[0], 0.0)
            electrons = amplitude / 2 * np.exp(phi) * (
                1 + erf(np.sqrt(max(phi - wall, 0.0))))
            ions = 1 / np.sqrt(1 - 2 * phi / (ion_mass * speed**2))
            return [y[1], electrons - ions]

        def reaches_wall(_, y):
            return y[0] - wall
        reaches_wall.terminal = True
        return solve_ivp(derivative, (0, 100), [0, 0], events=reaches_wall,
                         dense_output=True, rtol=1e-8, atol=1e-10,
                         max_step=0.3)

    log_deficit = brentq(lambda q: solution(q).t_events[0][0] - length,
                         np.log(1e-6), np.log(0.3), xtol=1e-8)
    return solution(log_deficit)


def simulate_sheath(ion_mass, speed, length, dx, dt, settle, average):
    per_debye, ion_stride = 200, 20
    rng = np.random.default_rng(23)
    cells = round(length / dx)
    number = round(length * per_debye)
    xi = (np.arange(number) + 0.5) / per_debye
    vi = np.full(number, speed)
    xe, ve = xi.copy(), rng.standard_normal(number)

    def deposit(x):
        scaled = x / dx
        cell = scaled.astype(np.int64)
        frac = scaled - cell
        count = np.bincount(cell, 1 - frac, cells + 1)
        count += np.bincount(cell + 1, frac, cells + 1)
        return cell, frac, count / per_debye

    ci, fi, ion_charge = deposit(xi)
    node, node_sum = np.zeros(cells + 1), np.zeros(cells + 1)
    face_sum, wall_field_sum = np.zeros(cells), 0.0
    electron_hits, ion_hits, ion_energy, gap = 0, 0, 0.0, 0.0
    first, steps = round(settle / dt), round((settle + average) / dt)
    for step in range(steps):
        ce, fe, electron_charge = deposit(xe)
        enclosed = np.cumsum(ion_charge - electron_charge)
        face = enclosed[:-1]
        node[1:-1] = 0.5 * (face[1:] + face[:-1])
        node[-1] = enclosed[-1]
        left = node[ce]
        ve -= dt * (left + fe * (node[ce + 1] - left))
        xe += dt * ve
        hit = xe >= length
        lost = np.count_nonzero(hit)
        if lost:
            keep = ~hit
            xe, ve = xe[keep], ve[keep]
        back = np.flatnonzero(xe < 0)
        if back.size:
            ve[back] = np.sqrt(2 * rng.standard_exponential(back.size))
            xe[back] = ve[back] * dt * rng.random(back.size)
        node_sum += node
        if step >= first:
            face_sum += face
            wall_field_sum += enclosed[-1]
            electron_hits += lost
        if (step + 1) % ion_stride == 0:
            # Heavy ions feel the field averaged over many electron steps.
            field = node_sum / ion_stride
            interval = ion_stride * dt
            vi += interval / ion_mass * (
                field[ci] + fi * (field[ci + 1] - field[ci]))
            xi += interval * vi
            hit = xi >= length
            if step >= first:
                ion_hits += np.count_nonzero(hit)
                ion_energy += 0.5 * ion_mass * np.sum(vi[hit]**2)
            xi, vi = xi[~hit], vi[~hit]
            gap += speed * interval
            new = int(gap * per_debye)
            if new:
                fresh_x = gap - np.arange(1, new + 1) / per_debye
                xi = np.concatenate((xi, fresh_x))
                vi = np.concatenate((vi, np.full(new, speed)))
                fresh_v = np.sqrt(2 * rng.standard_exponential(new))
                xe = np.concatenate((xe, fresh_v * dt * rng.random(new)))
                ve = np.concatenate((ve, fresh_v))
                gap -= new / per_debye
            ci, fi, ion_charge = deposit(xi)
            node_sum[:] = 0
    samples = steps - first
    phi = np.concatenate(([0], -np.cumsum(face_sum / samples) * dx))
    return (phi, wall_field_sum / samples, ion_energy / ion_hits,
            electron_hits, ion_hits)


# Cold-wave frequency and both sides of the explicit stability limit.
signal = cold_mode(8, 0.5, 80)
cosine = np.real(np.vdot(signal[1:-1], signal[2:] + signal[:-2]))
cosine /= 2 * np.real(np.vdot(signal[1:-1], signal[1:-1]))
frequency_pic = np.arccos(cosine) / 0.5
frequency_theory = 2 / 0.5 * np.arcsin(0.25 * np.cos(np.pi / 8))
assert abs(frequency_pic / frequency_theory - 1) < 0.002
stable = np.abs(cold_mode(32, 1.95, 200))
stable_ratio = stable.max() / stable[0]
assert stable_ratio < 10
unstable = np.abs(cold_mode(32, 2.05, 26))
factor_pic = (unstable[25] / unstable[15])**0.1
drive = (2.05 * np.cos(np.pi / 32))**2 - 2
factor_theory = (drive + np.sqrt(drive**2 - 4)) / 2
assert abs(factor_pic / factor_theory - 1) < 0.01

# Warm alias growth: equally spaced particles in each velocity beam.
debye, cells, beams, positions, dt_beam = 0.1, 4, 600, 32, 0.2
root = find_root(np.pi / 2, debye, 0.76 + 0.01j)
velocity = np.linspace(-5, 5, beams) * debye
beam_weight = np.exp(-0.5 * (velocity / debye)**2)
beam_weight *= cells / (positions * beam_weight.sum())
base = (np.arange(positions) + 0.5) * cells / positions
base += 1e-6 * np.sin(2 * np.pi * base / cells)
signal = run_periodic(np.tile(base, beams), np.repeat(velocity, positions),
                      np.repeat(beam_weight, positions), cells, 1.0,
                      dt_beam, 1200)[0]
window = round(np.pi / root.real / dt_beam)
power = np.convolve(np.abs(signal)**2, np.ones(window) / window, "valid")
time = np.arange(power.size) * dt_beam
growth_pic = np.polyfit(time[time > 100], np.log(power[time > 100]), 1)[0] / 2
assert root.imag > 0
assert abs(growth_pic / root.imag - 1) < 0.08
ratios = [0.1, 0.2, 0.3, 0.5, 1.0]
growth = [largest_growth(ratio) for ratio in ratios]
assert min(growth) > 0
assert all(a > b for a, b in zip(growth, growth[1:]))
assert growth[3] < 0.01 * growth[0]

# Change only the mesh, then only the time step.
duration = 1500.0
coarse = heating_run(10.0, 0.2, duration)
middle = heating_run(10 / 3, 0.2, duration)
fine = heating_run(1.0, 0.2, duration)
coarse_short = heating_run(10.0, 0.1, duration)
assert coarse[0] > 0.05 and coarse[0] > 3 * abs(fine[0])
assert coarse[0] > middle[0]
assert abs(fine[0]) < 0.1
assert coarse_short[0] > 0.05 and coarse_short[0] > 3 * abs(fine[0])

# Rough N2 processing plasma, with the real molecular-ion mass.
temperature, density_cm3 = 3.0, 1e10
ion_kg = 28.014 * const.atomic_mass - const.m_e
ion_mass = ion_kg / const.m_e
bohm_multiple, length, dx, dt = 1.3, 12.0, 0.5, 0.2
speed = bohm_multiple / np.sqrt(ion_mass)
theory = kinetic_sheath(ion_mass, speed, length)
phi, wall_field, impact, electron_hits, ion_hits = simulate_sheath(
    ion_mass, speed, length, dx, dt, 2800.0, 3200.0)
grid = np.linspace(0, length, phi.size)
phi_theory = theory.sol(np.minimum(grid, theory.t[-1]))[0]
field_theory = -theory.y[1, -1]
impact_theory = 0.5 * bohm_multiple**2 - phi_theory[-1]
# Tolerances allow particle noise and half-Debye-length cells.
assert np.max(np.abs(phi - phi_theory)) < 0.35
assert abs(wall_field / field_theory - 1) < 0.10
assert abs(impact / impact_theory - 1) < 0.07
assert abs(electron_hits / ion_hits - 1) < 0.04

# Physical scales from atomic units, checked against SI.
pc = const.physical_constants
bohr = pc["Bohr radius"][0]
hartree_ev = pc["Hartree energy in eV"][0]
density = density_cm3 * 1e6
density_au = density * bohr**3
omega_p = np.sqrt(4 * np.pi * density_au) / pc["atomic unit of time"][0]
debye_m = bohr * np.sqrt(temperature / hartree_ev / (4 * np.pi * density_au))
omega_si = np.sqrt(density * const.e**2 / (const.epsilon_0 * const.m_e))
assert abs(omega_p / omega_si - 1) < 1e-6
edge_speed = bohm_multiple * np.sqrt(temperature * const.e / ion_kg)
ion_flux = density * edge_speed

# Neglected effects; every material or collision input here is rough.
pressure_mtorr, gas_k, cross_cm2 = 5.0, 400.0, 5e-15
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_k)
mean_path = 1 / (gas_density * cross_cm2 * 1e-4)
collision = 1 - np.exp(-length * debye_m / mean_path)
secondary_yield, photon_flux_cm2, photo_yield = 0.05, 1e15, 0.1
emission = secondary_yield + photon_flux_cm2 * 1e4 * photo_yield / ion_flux
emission_shift = temperature * np.log(1 + emission)
film_nm, permittivity, breakdown, barrier = 200.0, 2.7, 4.0, 3.0
wall_volts = -phi[-1] * temperature
film_field = wall_volts / (film_nm * 1e-9)
film_charge = const.epsilon_0 * permittivity * film_field
charging_time = film_charge / (const.e * ion_flux)
tunnel_exponent = (4 * np.sqrt(2 * const.m_e) * (barrier * const.e)**1.5
                   / (3 * const.hbar * const.e * film_field))

print(f"Input electron temperature: {temperature:.1f} eV")
print(f"Input edge density: {density_cm3:.1e} cm^-3")
print(f"N2+ / electron mass ratio: {ion_mass:.1f}")
print(f"Edge ion speed / Bohm speed: {bohm_multiple:.2f}")
print(f"Plasma frequency: {omega_p:.4e} rad/s")
print(f"Debye length: {debye_m*1e9:.4e} nm")
print(f"Cold time-step limit: {2/omega_p*1e9:.4f} ns")
print(f"Sheath time step: {dt/omega_p*1e9:.4f} ns")
print(f"Sheath length, cell: {length:.1f}, {dx:.1f} Debye lengths")
print(f"Cold frequency PIC, theory: {frequency_pic:.5f}, "
      f"{frequency_theory:.5f} omega_p")
print(f"Max amplitude ratio at omega_p*dt=1.95: {stable_ratio:.3f}")
print(f"Growth/step at 2.05, PIC, theory: {factor_pic:.4f}, "
      f"{factor_theory:.4f}")
print(f"Warm test frequency: {root.real:.5f} omega_p")
print(f"Warm growth PIC, theory: {growth_pic:.6f}, {root.imag:.6f} omega_p")
for ratio, rate in zip(ratios, growth):
    print(f"Max growth on coarse scan, Debye/dx={ratio:.1f}: {rate:.3e} omega_p")
print(f"Heating duration: {duration:.0f} / omega_p")
for label, result in (("0.1", coarse), ("0.3", middle), ("1.0", fine),
                      ("0.1, half dt", coarse_short)):
    print(f"Debye/dx={label}: energy gain {100*result[0]:.2f} %, "
          f"T {temperature*result[1]:.3f} eV")
for position in (6.0, 9.0, 11.0, 12.0):
    index = round(position / dx)
    print(f"Potential at {position:.0f} Debye, PIC, theory: "
          f"{temperature*phi[index]:.3f}, "
          f"{temperature*phi_theory[index]:.3f} V")
print(f"Largest potential difference: "
      f"{temperature*np.max(np.abs(phi-phi_theory)):.3f} V")
field_unit = temperature / debye_m / 1e8
print(f"Wall field PIC, theory: {wall_field*field_unit:.3e}, "
      f"{field_theory*field_unit:.3e} MV/cm")
print(f"Ion impact energy PIC, theory: {temperature*impact:.3f}, "
      f"{temperature*impact_theory:.3f} eV")
print(f"Electron, ion wall counts: {electron_hits}, {ion_hits}")
print(f"Ion flux: {ion_flux/1e4:.3e} cm^-2 s^-1")
print(f"Rough gas: {pressure_mtorr:.1f} mTorr, {gas_k:.0f} K")
print(f"Rough ion cross section: {cross_cm2:.1e} cm^2")
print(f"Ion collision probability: {100*collision:.2f} %")
print(f"Rough secondary, photo yields: {secondary_yield:.2f}, "
      f"{photo_yield:.2f}")
print(f"Rough VUV flux: {photon_flux_cm2:.1e} cm^-2 s^-1")
print(f"Emission / ion current: {100*emission:.2f} %")
print(f"Emission potential shift: {emission_shift:.3f} V")
print(f"Film thickness, permittivity: {film_nm:.0f} nm, {permittivity:.1f}")
print(f"Film field for drop from sheath edge: {film_field/1e8:.3f} MV/cm")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Film / breakdown field: {film_field/1e8/breakdown:.3f}")
print(f"Film charge: {film_charge*100:.4f} uC/cm2")
print(f"Film charge / ion current: {charging_time*1e3:.4f} ms")
print(f"Tunnel barrier, exponent: {barrier:.1f} eV, {tunnel_exponent:.1f}")
print("success")
```

It prints:

```
Input electron temperature: 3.0 eV
Input edge density: 1.0e+10 cm^-3
N2+ / electron mass ratio: 51065.4
Edge ion speed / Bohm speed: 1.30
Plasma frequency: 5.6415e+09 rad/s
Debye length: 1.2876e+05 nm
Cold time-step limit: 0.3545 ns
Sheath time step: 0.0355 ns
Sheath length, cell: 12.0, 0.5 Debye lengths
Cold frequency PIC, theory: 0.93230, 0.93230 omega_p
Max amplitude ratio at omega_p*dt=1.95: 4.134
Growth/step at 2.05, PIC, theory: 1.4918, 1.4918
Warm test frequency: 0.76846 omega_p
Warm growth PIC, theory: 0.013511, 0.012770 omega_p
Max growth on coarse scan, Debye/dx=0.1: 1.370e-02 omega_p
Max growth on coarse scan, Debye/dx=0.2: 8.019e-04 omega_p
Max growth on coarse scan, Debye/dx=0.3: 5.660e-05 omega_p
Max growth on coarse scan, Debye/dx=0.5: 1.280e-06 omega_p
Max growth on coarse scan, Debye/dx=1.0: 6.920e-09 omega_p
Heating duration: 1500 / omega_p
Debye/dx=0.1: energy gain 322.97 %, T 12.440 eV
Debye/dx=0.3: energy gain 44.52 %, T 4.261 eV
Debye/dx=1.0: energy gain 6.10 %, T 3.129 eV
Debye/dx=0.1, half dt: energy gain 309.29 %, T 12.021 eV
Potential at 6 Debye, PIC, theory: -0.367, -0.401 V
Potential at 9 Debye, PIC, theory: -2.645, -2.733 V
Potential at 11 Debye, PIC, theory: -8.082, -8.166 V
Potential at 12 Debye, PIC, theory: -12.649, -12.715 V
Largest potential difference: 0.092 V
Wall field PIC, theory: 4.027e-04, 4.011e-04 MV/cm
Ion impact energy PIC, theory: 15.251, 15.250 eV
Electron, ion wall counts: 3682, 3702
Ion flux: 4.179e+15 cm^-2 s^-1
Rough gas: 5.0 mTorr, 400 K
Rough ion cross section: 5.0e-15 cm^2
Ion collision probability: 8.90 %
Rough secondary, photo yields: 0.05, 0.10
Rough VUV flux: 1.0e+15 cm^-2 s^-1
Emission / ion current: 7.39 %
Emission potential shift: 0.214 V
Film thickness, permittivity: 200 nm, 2.7
Film field for drop from sheath edge: 0.632 MV/cm
Rough breakdown field: 4.0 MV/cm
Film / breakdown field: 0.158
Film charge: 0.1512 uC/cm2
Film charge / ion current: 0.2258 ms
Tunnel barrier, exponent: 3.0 eV, 561.2
success
```
